Dear colleague,

You asked how the creation of permanent defects under a switched gate bias can depend on frequency. Three states suffice: a neutral precursor 1, its metastable charged form 2′, and the permanent defect 2.

**The model.** The bias is a square wave of frequency $f$, on for a fraction $d$ of each period, with $0<d<1$. The step 1 → 2′ has rate $k_1$ in the on phase and zero in the off phase. The step 2′ → 2 has the same rate $k_2$ in both phases and is irreversible. The total decay rate of 2′, which includes $k_2$ and the return to 1, is $a$ in the on phase and $b$ in the off phase, with $a\ll b$.

Let $q$ be the fraction of the unconverted defects that sit in 2′. In the on phase

$$\dot q=k_1(1-q)-aq+k_2q^2 .$$

In the off phase $k_1$ is absent and $b$ replaces $a$. For $k_1\ll a$, $q$ is of first order in $k_1$, so to that order

$$\dot q=k_1-aq\ \ (\text{on}),\qquad \dot q=-bq\ \ (\text{off}).$$

The effective conversion rate per unconverted defect is $R=k_2\langle q\rangle$, averaged over a period once $q$ has become periodic.

**Solution.** Define $u=ad/(2f)$ and $v=b(1-d)/(2f)$. Matching the two exponentials at the switching times gives the rise of $q$ during the on phase, which equals its fall during the off phase:

$$\Delta=\frac{k_1}{a}\,\frac{2}{\coth u+\coth v}.$$

Integrating the rate equations over each phase gives

$$\int_{\rm on}q\,dt=\frac{k_1d/f-\Delta}{a},\qquad \int_{\rm off}q\,dt=\frac{\Delta}{b}.$$

Multiplying their sum by $k_2f$ yields

$$R=\frac{d\,k_1k_2}{a}\left[1-\frac{1-a/b}{u(\coth u+\coth v)}\right].$$

**Three regimes, at fixed $d$.**

- $f\ll a$: both $u$ and $v$ are large, the bracket tends to 1, and $R\to d\,k_1k_2/a$. State 2′ saturates in each on phase.
- $a\ll f\ll b$: $u$ is small and $v$ large, so the bracket tends to $u$ and $R\to d^2k_1k_2/(2f)$. State 2′ fills linearly and empties in each off phase.
- $f\gg b$: both are small, $u\coth u\to1$ and $u\coth v\to u/v$, so $R\to d\,k_1k_2/[da+(1-d)b]$. State 2′ responds to the averaged rates.

**Numbers.** I take assumed parameters $a=$ 1 s⁻¹, $b=$ 10⁶ s⁻¹, $k_1=$ 0.001 s⁻¹, $k_2=$ 0.1 s⁻¹ and $d=$ 0.5.

| $f$ (Hz) | $R$, full formula (s⁻¹) | Limiting expression | Its value (s⁻¹) |
|---|---|---|---|
| 0.001 | 4.990 × 10⁻⁵ | $d\,k_1k_2/a$ | 5.000 × 10⁻⁵ |
| 1000 | 1.255 × 10⁻⁸ | $d^2k_1k_2/(2f)$ | 1.250 × 10⁻⁸ |
| 10⁹ | 1.000 × 10⁻¹⁰ | $d\,k_1k_2/[da+(1-d)b]$ | 1.000 × 10⁻¹⁰ |

Each pair agrees within 1 percent. The first two limiting expressions cross at $f=da/2$, here 0.250 Hz, where the full formula gives 0.568 of their common value.

For your frequency sweep, the model predicts two plateaus joined by a $1/f$ slope. Doubling the duty cycle doubles $R$ on the low-frequency plateau but quadruples it on the slope, provided both duty cycles stay within the stated regimes.